\section*{Ordering temperature of a short-circuited ferroelectric film with varying Curie temperature}

\section*{Problem}

An insulating ferroelectric film occupies $0<z<L$ between two perfect electrodes held at the same potential. Its composition varies with depth, so that the local Curie temperature is
\[
T_c(z)=\bar T+\tau(z),\qquad \langle\tau\rangle=0,\qquad \langle\tau^2\rangle=\sigma^2,
\]
where angle brackets denote the average over thickness. The polarization $P(z)$ is normal to the film and uniform in its plane. The energy density is $\tfrac12a(T-T_c)P^2+\tfrac14bP^4$ plus the field energy, with uniform $a>0$ and $b>0$. Gradient energy is left out. All other polarization is described by a uniform background permittivity $\varepsilon_b=\kappa_b\varepsilon_0$.

\begin{enumerate}
\item Find the temperature $T^*=\bar T+\delta$ at which the film orders, and estimate $\delta$ for weak variation.
\item Evaluate $\delta$ for a spread of 50 K, with rough parameters of a PbTiO$_3$-like film: $\bar T=750$ K, Curie constant $C=1/(\varepsilon_0a)=1.5\times10^5$ K and $\kappa_b=10$.
\item For a thickness of 30 nm, compare $\delta$ with the effects that the model omits.
\end{enumerate}

\section*{Solution}

\subsection*{The field and the stability condition}

Without free charge inside the film, $D=\varepsilon_bE+P$ does not depend on $z$. The short circuit requires $\langle E\rangle=0$. Averaging $D$ gives $D=\langle P\rangle$, hence
\begin{equation}
E(z)=-\frac{P(z)-\langle P\rangle}{\varepsilon_b}.
\end{equation}
A uniform polarization produces no field; a variation through the thickness does. The energy per unit area is
\begin{equation}
F=\int_0^L\left[\frac a2(T-T_c)P^2+\frac b4P^4+\frac{(P-\langle P\rangle)^2}{2\varepsilon_b}\right]dz .
\end{equation}
Define the temperature $\Theta=1/(a\varepsilon_b)=C/\kappa_b$. Since $\langle(P-\langle P\rangle)^2\rangle=\langle P^2\rangle-\langle P\rangle^2$, the quadratic part of $F$ is $\tfrac12aLQ$, where, with $t=T-\bar T$,
\begin{equation}
Q=\langle(\Theta+t-\tau)P^2\rangle-\Theta\langle P\rangle^2 .
\end{equation}

Suppose that $\max\tau<\Theta$, and let $t\ge0$, so that $\Theta+t-\tau$ is positive. The Cauchy--Schwarz inequality gives
\[
\langle P\rangle^2\le\langle(\Theta+t-\tau)P^2\rangle
\left\langle\frac1{\Theta+t-\tau}\right\rangle ,
\]
and therefore
\begin{equation}
Q\ge\langle(\Theta+t-\tau)P^2\rangle\,[1-f(t)],\qquad
f(t)=\left\langle\frac{\Theta}{\Theta+t-\tau}\right\rangle .
\end{equation}
The function $f$ decreases with $t$. Because $1/y$ is convex and $\langle\Theta-\tau\rangle=\Theta$, we have $f(0)\ge1$. At $t=\max\tau$ every denominator is at least $\Theta$, so $f\le1$. There is thus one root $\delta$, with $0\le\delta\le\max\tau$, of
\begin{equation}
\boxed{\left\langle\frac{\Theta}{\Theta+\delta-\tau}\right\rangle=1 .}
\end{equation}

For $t>\delta$, $Q$ is positive for every nonzero $P$. As $b>0$, the state $P=0$ is then the minimum of $F$. For $t<\delta$, take the trial profile
\begin{equation}
\phi(z)=\frac{\Theta}{\Theta+\delta-\tau(z)},\qquad\langle\phi\rangle=1 .
\end{equation}
Writing $\Theta+t-\tau=(\Theta+\delta-\tau)+(t-\delta)$ gives
\[
Q[\phi]=\Theta\langle\phi\rangle+(t-\delta)\langle\phi^2\rangle-\Theta
=(t-\delta)\langle\phi^2\rangle<0 ,
\]
so a small polarization lowers the energy. Hence $T^*=\bar T+\delta$ is the ordering temperature. It depends on the distribution of $\tau$, but not on the order of the layers or on $L$.

\subsection*{The estimate and its error}

Let $P=p(1+\eta)$ with $\langle\eta\rangle=0$ and $\eta$ small. Dropping $\langle(t-\tau)\eta^2\rangle$, which is smaller than $\Theta\langle\eta^2\rangle$ when $|t-\tau|\ll\Theta$, we find
\begin{equation}
\frac{Q}{p^2}\simeq t-2\langle\tau\eta\rangle+\Theta\langle\eta^2\rangle .
\end{equation}
The second term is the energy gained by placing more polarization where $T_c$ is high; the third is the electrostatic cost. Their sum is least at $\eta=\tau/\Theta$, where $Q/p^2=t-\sigma^2/\Theta$. Thus $\delta\simeq\sigma^2/\Theta$.

To find the error, put $w=\Theta+\delta$ and use the identity
\[
\frac1{w-\tau}=\frac1w+\frac{\tau}{w^2}+\frac{\tau^2}{w^2(w-\tau)} .
\]
By the boxed condition its average is $1/\Theta$. The term linear in $\tau$ averages to zero, and $1/\Theta-1/w=\delta/(\Theta w)$, so
\begin{equation}
\delta=\frac{\Theta}{w}\left\langle\frac{\tau^2}{w-\tau}\right\rangle
\le\frac{\sigma^2}{\Theta-\max\tau}.
\end{equation}
The bound follows from $w\ge\Theta$. For small $\tau/\Theta$, $\Theta/w=1+O(\Theta^{-2})$ and $1/(w-\tau)=1/\Theta+\tau/\Theta^2+O(\Theta^{-3})$, which gives
\begin{equation}
\delta=\frac{\sigma^2}{\Theta}+\frac{\langle\tau^3\rangle}{\Theta^2}+O(\Theta^{-3}).
\end{equation}

\subsection*{Two profiles}

For a linear grade of full width $R$, $\tau$ is evenly distributed between $-R/2$ and $R/2$:
\[
\frac1R\int_{-R/2}^{R/2}\frac{d\tau}{w-\tau}
=\frac1R\ln\frac{w+R/2}{w-R/2}=\frac1\Theta .
\]
Taking the exponential and solving for $w$ gives
\begin{equation}
\delta=\frac R2\coth\frac{R}{2\Theta}-\Theta\simeq\frac{R^2}{12\Theta},
\end{equation}
where the last form uses $\coth y\simeq1/y+y/3$. In the opposite limit, $\Theta\ll R$, the hyperbolic cotangent tends to one and $\delta\to R/2-\Theta$: ordering approaches the highest local Curie temperature. The logarithm diverges as $w\to R/2$, so a root with positive denominators exists in this case too, and the stability argument still holds around it.

For two equal layers at $\tau=\pm u$, the condition is $w/(w^2-u^2)=1/\Theta$, or $w^2-\Theta w-u^2=0$. Its positive root gives
\begin{equation}
\delta=\frac{\sqrt{\Theta^2+4u^2}-\Theta}{2}\simeq\frac{u^2}{\Theta}.
\end{equation}

\subsection*{Numbers for a 50 K spread}

Here $\Theta=1.5\times10^5/10=15\,000$ K. If the spread is the full width of a linear grade, $\sigma^2=50^2/12=208.33$ K$^2$ and
\[
\delta\simeq\frac{208.33}{15\,000}\ \mathrm K=0.0139\ \mathrm K .
\]

\begin{center}
\begin{tabular}{lccc}
\hline
Profile & $\kappa_b$ & $\Theta$ (K) & $\delta$ (K)\\
\hline
Linear, full width 50 K & 10 & 15\,000 & 0.0139\\
Linear, full width 50 K & 5 & 30\,000 & 0.0069\\
Equal layers, 50 K apart & 10 & 15\,000 & 0.0417\\
Equal layers, 100 K apart & 10 & 15\,000 & 0.167\\
Linear, full width 50 K & -- & 60 & 3.43\\
\hline
\end{tabular}
\end{center}

The fourth row has a standard deviation of 50 K, and the gain is then tenths of a kelvin. For a full width of 50 K at $\kappa_b=10$, no profile gains more than about 0.04 K. Since $\langle(\tau-\tau_{\min})(\tau_{\max}-\tau)\rangle\ge0$, we have $\sigma^2\le-\tau_{\min}\tau_{\max}\le R^2/4$, which equal layers attain. The last row is an artificial case of weak electrostatic coupling; the leading estimate there is $208.33/60=3.47$ K.

The gain is small because polarization can hardly follow $T_c$. Scaling the critical profile to a mean of 10 $\mu$C/cm$^2$, its range is about $10\times50/15\,000=0.033$ $\mu$C/cm$^2$. The associated field reaches about 19 kV/cm, some 2\% of a rough breakdown field of 1000 kV/cm.

\section*{What the model omits}

\subsection*{Gradient energy and lateral modulation}

Restore a gradient energy $\tfrac12g|\nabla P|^2$ and let $P=p[1+\eta(z)]\cos kx$. Let $\varepsilon_\perp$ be the in-plane permittivity. Expand $\eta=\sum\eta_n\cos q_nz$ and $\tau=\sum\tau_n\cos q_nz$, with $q_n=n\pi/L$ and $n\ge1$. The potential $\varphi(z)\cos kx$ vanishes at the electrodes and obeys
\[
\varepsilon_b\varphi''-\varepsilon_\perp k^2\varphi=p\eta' .
\]
With $\varphi=\sum\varphi_n\sin q_nz$, this gives $\varphi_n=pq_n\eta_n/(\varepsilon_bq_n^2+\varepsilon_\perp k^2)$. From $E_z=-\varphi'$, the cost $\Theta$ of component $n$ is replaced by
\begin{equation}
K_n=\frac{q_n^2}{a(\varepsilon_bq_n^2+\varepsilon_\perp k^2)},\qquad
\frac1{K_n}=\frac1\Theta+\frac{a\varepsilon_\perp k^2}{q_n^2}.
\end{equation}
In-plane response thus weakens the depolarizing cost. Minimizing $\tfrac12K_n\eta_n^2-\tau_n\eta_n$ for each component, and adding the lateral gradient cost of the uniform part, gives, for $|\tau|\ll K_n$,
\begin{equation}
\delta(k)\simeq\frac{\sigma^2}{\Theta}
+k^2\left[a\varepsilon_\perp\sum_n\frac{\tau_n^2}{2q_n^2}-\frac ga\right].
\end{equation}
The sum is $\langle U^2\rangle$, where $U'=\tau$ and $U$ vanishes at both faces. For the linear grade, with $s=z/L$, $U=\tfrac12RL(s^2-s)$. As $\int_0^1s^2(1-s)^2ds=1/30$, $\langle U^2\rangle=R^2L^2/120$. Long-wave modulation raises the ordering temperature when
\begin{equation}
L>L_c=\sqrt{\frac{120\,g}{a^2\varepsilon_\perp R^2}} .
\end{equation}

With rough values $g=10^{-10}$ J\,m$^3$/C$^2$ and $\varepsilon_\perp=100\varepsilon_0$, and $R$ fixed at 50 K, $L_c=98$ nm. For $\varepsilon_\perp=1000\varepsilon_0$ it falls to 31 nm, barely above the film thickness, and for $1500\varepsilon_0$ to 25 nm, so that a 30 nm film would order in a modulated state, about 0.9 K above the average. A small $\varepsilon_\perp$ therefore stands for a film whose in-plane response is suppressed, for instance by compressive strain. With rough electrostrictive constants of PbTiO$_3$, a misfit of 1\% gives about $280\varepsilon_0$ at the Curie point, or $L_c\simeq58$ nm, and $100\varepsilon_0$ would need about 3\%; such strains also raise $\bar T$ by hundreds of kelvins. Without misfit the assumption of normal polarization itself fails: a laterally uniform in-plane polarization sees the same $T_c(z)$, produces no field, and with the same $g$ orders about 18 K above the average. For the 30 nm film with $\varepsilon_\perp=100\varepsilon_0$, diagonalization at 81 wavevectors from 0 to 2 nm$^{-1}$ gives the highest ordering temperature at $k=0$.

If $g=0$, $K_n\to0$ as $k\to\infty$, and polarization can concentrate in the hottest part at no electrostatic cost. The calculated shifts are 8.8, 21.5 and 24.2 K at $k=1$, 10 and 100 nm$^{-1}$, approaching the local maximum of 25 K. The last wavevector has no atomic meaning; it displays the limit of the continuum model. Without gradient energy, the small gain therefore requires lateral uniformity as a separate assumption.

A surface energy $gP^2/(2\xi)$ at each face would shift the ordering temperature of a nearly uniform state by about $-2g/(aL\xi)$, or $-0.9$ K for $\xi=10$ nm. Without such a term, $P'=0$ at both faces and gradient energy along $z$ matters little. At $k=0$ it changes $\Theta$ to $\Theta+gq_n^2/a$, which costs equal layers, with their abrupt step, about 0.6\% of the gain. For the linear grade the fractional loss is approximately
\[
g\varepsilon_b\frac{\langle\tau'^2\rangle}{\sigma^2}
=\frac{12g\varepsilon_b}{L^2}\simeq1.2\times10^{-4}.
\]

\subsection*{Electrodes}

Let each electrode have an effective screening length $\lambda$, so that the voltage condition is $L\langle E\rangle+2\lambda D/\varepsilon_0=0$. With $x=2\lambda/L$, $\langle E\rangle=-xD/\varepsilon_0$. Substitution in $D=\langle P\rangle+\varepsilon_b\langle E\rangle$ gives $D=\langle P\rangle/(1+\kappa_bx)$. For nearly uniform $P$, averaging $a(T-T_c)P=E$ then gives
\begin{equation}
T-\bar T\simeq-\frac{Cx}{1+\kappa_bx}.
\end{equation}
For a rough $\lambda=0.01$ nm, $x=0.02/30$ and the shift is $-99$ K. A modulated state with $k$ near 0.44--0.45 nm$^{-1}$ does better, at $-73$ K for $\varepsilon_\perp=100\varepsilon_0$ ($-47$ K for $300\varepsilon_0$ and $-27$ K for $1000\varepsilon_0$, at somewhat smaller $k$), so the uniform state is no longer the first to order. At fixed $\lambda$ and $R$, the uniform electrode loss would fall to the size of the gain near $L=0.2$ mm, far above $L_c$.

\subsection*{Composition, mobile charge and first-order ordering}

Suppose that the Landau slope also varies, as $a\,r(z)$ with $\langle r\rangle=1$. For uniform $P$, stability is lost when $\langle r(t-\tau)\rangle=0$, or $t=\langle r\tau\rangle$. If $r$ rises linearly by 10\% of its mean across the film, in step with $T_c$, this is $0.10\times50/12=0.42$ K, thirty times the gain. It changes sign if $r$ falls as $T_c$ rises.

Mobile charge of Debye length $\ell$ adds $-\varepsilon_b\varphi/\ell^2$ to the left side of the potential equation, in the place of $-\varepsilon_\perp k^2\varphi$. For weak screening, the result above with $\varepsilon_\perp k^2\to\varepsilon_b/\ell^2$ and $g=0$ multiplies the gain of the linear grade by $1+L^2/(10\ell^2)$; for equal layers the 10 becomes 12. The numbers that follow are for the linear grade. At $\ell=L=30$ nm the gain rises to 0.0153 K. For one singly charged species, $n=\varepsilon_bk_BT/(e^2\ell^2)$ puts this at $4\times10^{16}$ cm$^{-3}$ at 750 K. Denser charge matters more: at $10^{19}$ cm$^{-3}$, $\ell$ is 1.9 nm and the gain is 0.36 K.

If $b<0$, $T^*$ is the stability limit of the unpolarized state, and the first-order transition lies above it. For a uniform film with an added energy $\tfrac16cP^6$, the ordered and unpolarized states have equal energy when the minimum over $y=P^2$ of $\tfrac12at+\tfrac14by+\tfrac16cy^2$ is zero. The minimum is at $y=-3b/(4c)$, which gives $t=3b^2/(16ac)$. Rough stress-free values, $b=-2.9\times10^8$ J\,m$^5$/C$^4$ and $c\simeq1.6\times10^9$ J\,m$^9$/C$^6$, give 13 K. Clamping to a substrate renormalizes $b$; with rough PbTiO$_3$ constants it becomes positive, and this offset is then absent.

\subsection*{Beside a real film}

The chosen $\bar T$ and $C$ are of the size found for bulk PbTiO$_3$. The background permittivity is less certain, and for weak variation $\delta$ is proportional to it. Real electrodes screen imperfectly, which in this example moves the ordering temperature by tens of kelvins; epitaxial strain shifts it more, by roughly 250 K for each percent of compressive misfit. The value 0.014 K is thus not a prediction of a measurable shift. Under the stated assumptions it says that a 50 K grade leaves the ordering temperature practically at the thickness average. The numerical output lists the inputs and computed values.

\section*{Calculated quantities}
\begin{verbatim}
Curie constant (rough input): 1.5e+05 K
Background relative permittivity (rough input): 10
Average Curie temperature (rough input): 750 K
Full width of Curie-temperature grade: 50 K
Film thickness: 30 nm
Landau slope a: 7.529e+05 m/(F K)
Depolarization temperature Theta: 15000 K
Variance of linear grade: 208.33 K^2
Standard deviation of linear grade: 14.43 K
Gain, linear grade, diagonalization: 0.013888 K
Gain, linear grade, closed form: 0.013889 K
Gain change on doubling mesh: 7.23e-07 K
Gain, two equal layers 50 K apart: 0.04167 K
Gain, standard deviation 50 K: 0.1667 K
Gain, linear grade, permittivity 5: 0.006944 K
Linear full width for 1 K gain (estimate): 424 K
Strong-contrast test, Theta 60 K, gain: 3.4324 K
Skewed test profile, gain: 0.015040 K
Skewed test profile, third-moment part: 4.00e-05 K
Chosen mean polarization: 10 uC/cm2
Polarization range across film: 0.0331 uC/cm2
Largest internal field: 18.7 kV/cm
Breakdown field (rough input): 1000 kV/cm
Internal field / breakdown field: 0.019
Gradient coefficient (rough input): 1.0e-10 J m3/C2
Gradient coefficient / Landau slope: 132.8 K nm2
Fraction of gain lost to normal gradient: 1.17e-04
In-plane relative permittivity (rough input): 100
Critical thickness for long-wave domains: 97.8 nm
Same, in-plane permittivity 1000: 30.9 nm
k^2 coefficient at 30 nm: -120.3 K nm2
k^2 coefficient at 150 nm: 179.7 K nm2
No gradient energy, k = 1 1/nm, shift: 8.78 K
No gradient energy, k = 10 1/nm, shift: 21.47 K
No gradient energy, k = 100 1/nm, shift: 24.24 K
Electrode screening length (rough input): 0.01 nm
Uniform shift with real electrodes: -99.32 K
Best modulated shift, real electrodes: -73.43 K
Wavevector of best modulation: 0.450 1/nm
Its change on doubling mesh: -0.005 K
Thickness where electrode loss = gain: 216 um
Full change of Landau slope (chosen): 10 %
Shift with varying Landau slope: 0.4305 K
Covariance part of that shift: 0.4166 K
Carrier density, Debye length = film: 3.97e+16 cm^-3
Gain with that mobile charge: 0.015277 K
Quartic coefficient b (rough input): -2.90e+08 J m5/C4
Sextic coefficient (rough input): 1.56e+09 J m9/C6
First-order offset above stability limit: 13.4 K
\end{verbatim}
